# Pump-down of a sputter chamber through a Roots pump with a bypass valve

## Problem

A sputter chamber of volume $V$ = 2.0 m³ is to be evacuated from $p_0$ = 1000 mbar to $p_2$ = 0.1 mbar. A Roots pump is connected to the chamber and delivers through a fore-line into a backing pump. The model pumps have an assumed displacement speed $S_\mathrm{th}$ = 0.25 m³/s for the Roots pump and an assumed speed $S_\mathrm{b}$ = 0.05 m³/s for the backing pump. A bypass valve leads from the outlet of the Roots pump back to its inlet and is set to a pressure difference $D$ = 50 mbar.

Write $p$ for the chamber pressure and $p_\mathrm{f}$ for the fore-line pressure, and use the following premises.

1. The gas is ideal and has the same constant temperature $T$ in the chamber, in the fore-line and at both pump inlets. The chamber pressure is uniform. No gas enters from the walls or from outside.
2. The connecting lines have no flow resistance. The fore-line and the pumps store no gas, so $p_\mathrm{f}$ adjusts to $p$ without delay.
3. The backing pump has the speed $S_\mathrm{b}$ at every inlet pressure that occurs, including pressures above $p_0$.
4. The Roots pump runs at a constant rate from $t=0$. It carries the volume $S_\mathrm{th}$ per unit time, filled at the pressure $p$, to its outlet without internal compression. In parts (a) to (e) it is ideal: no gas flows back through its clearances.
5. The valve is either closed, with no flow and $p_\mathrm{f}-p\le D$, or open, with $p_\mathrm{f}-p=D$. When open, it passes whatever flow from outlet to inlet is needed to hold this difference. It passes no gas in the opposite direction.

**(a)** Find the pumping speed $S(p)$ at the chamber with the valve open and with the valve closed, and the chamber pressure $p_\mathrm{c}$ at which the valve closes.

**(b)** Derive the time needed to reach a pressure $p_1$ while the valve is open. Evaluate it for $p_1$ = 100 mbar and for $p_1=p_\mathrm{c}$.

**(c)** Find the total time needed to reach $p_2$, and tabulate the course of the pump-down.

**(d)** Compare this time with that for the backing pump alone. Compare it also with that for a Roots pump without a valve, which lets the gas pass freely at rest and is started instantly at $p_\mathrm{c}$.

**(e)** Find the mechanical power that the Roots rotors deliver to the gas. How do the greatest power and the total time change if the valve setting is doubled?

**(f)** Now let gas leak back through the rotor clearances with the throughput $C(p_\mathrm{f}-p)$, where $C$ = 0.025 m³/s is an assumed constant conductance. Find the new closing pressure and the new total time.

## Solution

### Gas balance

A gas flow is expressed as a throughput $Q$, the number of molecules passing per unit time multiplied by $k_\mathrm{B}T$. Its unit here is mbar m³/s. Since the temperature is the same at all points considered, conservation of molecules means that throughputs add at a junction.

The Roots rotors move the throughput $S_\mathrm{th}p$ into the fore-line. The valve returns a throughput $Q_\mathrm{v}\ge0$ to the chamber side, and the backing pump removes $S_\mathrm{b}p_\mathrm{f}$. The fore-line stores no gas, so the net throughput drawn from the chamber is

$$Q=S_\mathrm{th}\,p-Q_\mathrm{v}=S_\mathrm{b}\,p_\mathrm{f}. \tag{1}$$

The chamber holds $N=pV/(k_\mathrm{B}T)$ molecules. With the speed at the chamber defined as $S=Q/p$, its balance reads

$$V\frac{\mathrm dp}{\mathrm dt}=-Q=-S\,p. \tag{2}$$

Two abbreviations are used below, the speed ratio and the time constant of the backing pump:

$$r=\frac{S_\mathrm{th}}{S_\mathrm{b}}=5.00,\qquad \tau=\frac{V}{S_\mathrm{b}}=\frac{2.0\ \mathrm{m^3}}{0.05\ \mathrm{m^3/s}}=40.0\ \mathrm{s}.$$

### (a) Speed at the chamber and closing pressure

**Valve open.** The valve fixes $p_\mathrm{f}=p+D$. Equation (1) then gives $Q=S_\mathrm{b}(p+D)$, so that

$$S=S_\mathrm{b}\left(1+\frac{D}{p}\right). \tag{3}$$

The displacement speed of the Roots pump does not appear. The gain over $S_\mathrm{b}$ arises because the backing pump takes in gas that is denser than the chamber gas by the factor $(p+D)/p$.

The rest of the gas moved by the rotors returns through the valve. From Eq. (1),

$$Q_\mathrm{v}=S_\mathrm{th}\,p-S_\mathrm{b}(p+D)=(S_\mathrm{th}-S_\mathrm{b})\,p-S_\mathrm{b}D. \tag{4}$$

Since $S_\mathrm{th}>S_\mathrm{b}$, this flow decreases as $p$ falls. It reaches zero, and the valve closes, at

$$p_\mathrm{c}=\frac{D\,S_\mathrm{b}}{S_\mathrm{th}-S_\mathrm{b}}=\frac{D}{r-1}. \tag{5}$$

The open state requires $Q_\mathrm{v}\ge0$, that is, $p\ge p_\mathrm{c}$.

**Valve closed.** With $Q_\mathrm{v}=0$, Eq. (1) gives

$$S=S_\mathrm{th},\qquad p_\mathrm{f}=r\,p. \tag{6}$$

The closed state requires $p_\mathrm{f}-p=(r-1)p\le D$, that is, $p\le p_\mathrm{c}$. The chamber pressure therefore determines the state of the valve: open above $p_\mathrm{c}$ and closed below it. Equation (5) implies $p_\mathrm{c}+D=r\,p_\mathrm{c}$, so Eqs. (3) and (6) agree at $p_\mathrm{c}$ and the speed is continuous there.

With the data,

$$p_\mathrm{c}=\frac{50\ \mathrm{mbar}\times0.05\ \mathrm{m^3/s}}{0.25\ \mathrm{m^3/s}-0.05\ \mathrm{m^3/s}}=12.5\ \mathrm{mbar}.$$

**The valve closes at a chamber pressure of 12.5 mbar**, when the fore-line is at 62.5 mbar. Because $p_2<p_\mathrm{c}<p_0$, the pump-down has an open stage followed by a closed stage.

At the start the rotors move 250.0 mbar m³/s. Of this, 197.5 mbar m³/s returns through the valve and 52.5 mbar m³/s leaves through the backing pump.

### (b) Time with the valve open

Inserting Eq. (3) into Eq. (2) gives

$$V\frac{\mathrm dp}{\mathrm dt}=-S_\mathrm{b}\,(p+D).$$

Separate the variables and integrate from $p_0$ at $t=0$ to $p_1$ at $t=t_1$:

$$t_1=\frac{V}{S_\mathrm{b}}\int_{p_1}^{p_0}\frac{\mathrm dp}{p+D}=\frac{V}{S_\mathrm{b}}\,\ln\frac{p_0+D}{p_1+D},\qquad p_\mathrm{c}\le p_1\le p_0. \tag{7}$$

The prefactor has the unit m³/(m³/s) = s, and the argument of the logarithm is a ratio of pressures. Solved for the pressure, the result is

$$p(t)=(p_0+D)\,\mathrm e^{-t/\tau}-D.$$

In this stage it is the fore-line pressure $p+D$ that decays exponentially, with the time constant of the backing pump.

The pressure $p_1$ = 100 mbar lies above $p_\mathrm{c}$, so Eq. (7) applies:

$$t_1=40.0\ \mathrm{s}\times\ln\frac{1050\ \mathrm{mbar}}{150\ \mathrm{mbar}}=77.8\ \mathrm{s}.$$

Setting $p_1=p_\mathrm{c}$ gives the duration of the whole open stage:

$$t_\mathrm{c}=40.0\ \mathrm{s}\times\ln\frac{1050\ \mathrm{mbar}}{62.5\ \mathrm{mbar}}=112.9\ \mathrm{s}.$$

**The chamber reaches 100 mbar after 77.8 s, and the valve closes after 112.9 s.**

### (c) Total time

Below $p_\mathrm{c}$, Eqs. (2) and (6) give $V\,\mathrm dp/\mathrm dt=-S_\mathrm{th}\,p$. The chamber pressure now decays exponentially with the time constant $V/S_\mathrm{th}$ = 8.00 s. The closed stage lasts

$$\Delta t=\frac{V}{S_\mathrm{th}}\ln\frac{p_\mathrm{c}}{p_2}=8.00\ \mathrm{s}\times\ln\frac{12.5\ \mathrm{mbar}}{0.1\ \mathrm{mbar}}=38.6\ \mathrm{s}.$$

For $p_2\le p_\mathrm{c}\le p_0$ the total time is thus

$$t_\mathrm{tot}=\frac{V}{S_\mathrm{b}}\ln\frac{p_0+D}{p_\mathrm{c}+D}+\frac{V}{S_\mathrm{th}}\ln\frac{p_\mathrm{c}}{p_2}. \tag{8}$$

**The model pump set needs 151.5 s**, and the valve is open for 74.5 % of this time.

In the table, the returned fraction is the share of the rotor throughput that passes back through the valve. By Eq. (1) it equals $Q_\mathrm{v}/(S_\mathrm{th}p)=1-S/S_\mathrm{th}$.

| $p$ (mbar) | Valve | $p_\mathrm{f}$ (mbar) | $S$ (m³/s) | Returned fraction | $t$ (s) |
|---|---|---|---|---|---|
| 1000 | open | 1050 | 0.0525 | 0.79 | 0 |
| 300 | open | 350 | 0.0583 | 0.77 | 43.9 |
| 100 | open | 150 | 0.0750 | 0.70 | 77.8 |
| 30 | open | 80 | 0.133 | 0.47 | 103.0 |
| 12.5 | closing | 62.5 | 0.250 | 0 | 112.9 |
| 1 | closed | 5.0 | 0.250 | 0 | 133.1 |
| 0.1 | closed | 0.50 | 0.250 | 0 | 151.5 |

Equation (7) cannot be continued below $p_\mathrm{c}$. There Eq. (4) would give a negative valve flow, contrary to premise 5, and Eq. (3) would give a speed above $S_\mathrm{th}$. Inserting $p_2$ into Eq. (7) would yield 121.7 s, which is too short by 29.8 s.

### (d) Comparison with two other procedures

**Backing pump alone.** The speed is $S_\mathrm{b}$ throughout, and Eq. (2) gives

$$t_\mathrm{b}=\tau\ln\frac{p_0}{p_2}=40.0\ \mathrm{s}\times\ln\frac{1000\ \mathrm{mbar}}{0.1\ \mathrm{mbar}}=368.4\ \mathrm{s}.$$

This is 2.43 times the time found in (c).

**Roots pump started late.** A running Roots pump without a valve builds up the difference $(r-1)p$, by Eq. (6). Hence $p_\mathrm{c}$ is the highest pressure at which it can be started without exceeding $D$. The backing pump works alone down to $p_\mathrm{c}$, and the closed stage follows unchanged:

$$t_\mathrm{late}=\tau\ln\frac{p_0}{p_\mathrm{c}}+\Delta t=175.3\ \mathrm{s}+38.6\ \mathrm{s}=213.9\ \mathrm{s}.$$

Subtracting Eq. (8) and using $p_\mathrm{c}+D=r\,p_\mathrm{c}$ gives the time gained by running the Roots pump with its bypass from the start:

$$t_\mathrm{late}-t_\mathrm{tot}=\tau\left[\ln r-\ln\left(1+\frac{D}{p_0}\right)\right]=62.4\ \mathrm{s}.$$

The gain does not depend on $p_2$, because both procedures are identical below $p_\mathrm{c}$.

### (e) Power and valve setting

When the rotors carry a volume $\mathrm dV$ from inlet to outlet, they do the work $p_\mathrm{f}\,\mathrm dV$ in expelling it and receive the work $p\,\mathrm dV$ from the entering gas. The power delivered to the gas is therefore

$$P=S_\mathrm{th}\,(p_\mathrm{f}-p).$$

In the closed stage $P=S_\mathrm{th}(r-1)p$, which falls with the chamber pressure. Throughout the open stage the power has its greatest value,

$$P_\mathrm{max}=S_\mathrm{th}D=0.25\ \mathrm{m^3/s}\times5000\ \mathrm{Pa}=1.25\ \mathrm{kW}.$$

To find how the total time depends on the setting, insert $p_\mathrm{c}=D/(r-1)$ and $V/S_\mathrm{th}=\tau/r$ into Eq. (8) and differentiate:

$$\frac{\mathrm dt_\mathrm{tot}}{\mathrm dD}=\tau\left[\frac{1}{p_0+D}-\frac1D+\frac{1}{rD}\right]=-\tau\,\frac{(r-1)(p_0-p_\mathrm{c})}{rD\,(p_0+D)}.$$

The derivative is negative for $p_2<p_\mathrm{c}<p_0$, so in this range a higher setting shortens the pump-down. With the setting doubled to 100 mbar, Eq. (5) gives a closing pressure of 25.0 mbar, and Eq. (8) gives

$$t_\mathrm{tot}=87.0\ \mathrm{s}+44.2\ \mathrm{s}=131.2\ \mathrm{s}.$$

**The greatest power doubles to 2.50 kW, while the time falls by 13.4 %.**

### (f) Back-leakage through the clearances

The setting is again $D$ = 50 mbar. The leak is a second return path parallel to the valve, so Eq. (1) becomes

$$Q=S_\mathrm{th}\,p-C\,(p_\mathrm{f}-p)-Q_\mathrm{v}=S_\mathrm{b}\,p_\mathrm{f}. \tag{9}$$

With the valve open, $p_\mathrm{f}=p+D$ still holds, and with it $Q=S_\mathrm{b}(p+D)$. Equation (3) and the time formula of Eq. (7) are therefore unchanged as long as the valve is open. The leak reduces the valve flow by $CD$:

$$Q_\mathrm{v}=(S_\mathrm{th}-S_\mathrm{b})\,p-(S_\mathrm{b}+C)\,D.$$

This flow vanishes at the higher pressure

$$p_\mathrm{c}'=D\,\frac{S_\mathrm{b}+C}{S_\mathrm{th}-S_\mathrm{b}}=50\ \mathrm{mbar}\times\frac{0.075\ \mathrm{m^3/s}}{0.200\ \mathrm{m^3/s}}=18.75\ \mathrm{mbar}.$$

With the valve closed, Eq. (9) gives $p_\mathrm{f}=p\,(S_\mathrm{th}+C)/(S_\mathrm{b}+C)$. The speed at the chamber is then constant:

$$S'=S_\mathrm{b}\,\frac{S_\mathrm{th}+C}{S_\mathrm{b}+C}=0.183\ \mathrm{m^3/s}.$$

It equals the value of Eq. (3) at $p_\mathrm{c}'$, so the speed is again continuous. For $C=0$ the expressions for $p_\mathrm{c}'$ and $S'$ reduce to Eqs. (5) and (6). Adding the two stages gives

$$t_\mathrm{tot}'=\frac{V}{S_\mathrm{b}}\ln\frac{p_0+D}{p_\mathrm{c}'+D}+\frac{V}{S'}\ln\frac{p_\mathrm{c}'}{p_2}=109.0\ \mathrm{s}+57.1\ \mathrm{s}=166.1\ \mathrm{s}.$$

**With the assumed leak the valve closes at 18.75 mbar and the pump-down takes 166.1 s**, which is 9.7 % longer than with the ideal Roots pump. The whole delay arises below $p_\mathrm{c}'$. Since 100 mbar lies above $p_\mathrm{c}'$, the time to reach that pressure remains 77.8 s.